\section*{Strain energy released when an equibiaxially stressed film delaminates}

\section*{The argument under review}

The manuscript considers a platinum film, 100 nm thick, on oxidized silicon. The film is under an equibiaxial tension of 1000 MPa, and an interface crack runs inward from a long, straight film edge. The argument has three steps:
\begin{enumerate}
\item The bonded film stores elastic energy $U_0$ per unit area.
\item Behind the crack the film is no longer held by the substrate, so it has lost all of this energy.
\item The energy release rate is therefore $G=U_0$, and the film delaminates if $U_0$ exceeds the interface toughness $\Gamma$.
\end{enumerate}
The first step is correct. The second needs examination: does detachment from the substrate leave the film free to relax in both in-plane directions?

\section*{Setting and stored energy}

Let $x$ be the direction of crack growth and $y$ the direction along the front. The film has thickness $h$, Young's modulus $E$ and Poisson ratio $\nu$, and is linear elastic and isotropic. The substrate is much thicker than the film. Tension is positive, and energies are per unit interface area. The detached length $a$ is large compared with $h$ and with the zone of non-uniform stress around the front. The front has width $W$. The detached film stays flat on the large scale, its faces do not rub, and no outside load acts. Plastic work near the front is counted in $\Gamma$, which must be the toughness for the mixture of opening and shear at this crack.

The film's upper surface is free, so the film is in plane stress:
\begin{equation}
e_{xx}=\frac{\sigma_{xx}-\nu\sigma_{yy}}{E},\qquad
e_{yy}=\frac{\sigma_{yy}-\nu\sigma_{xx}}{E}.
\label{hooke}
\end{equation}
Here $e$ is the elastic strain, measured from the stress-free film. In the bonded film $\sigma_{xx}=\sigma_{yy}=\sigma$, hence
\begin{equation}
e_{xx}=e_{yy}=e_0=\frac{(1-\nu)\sigma}{E}.
\end{equation}
The energy per area is half of stress times strain, summed over the two directions and multiplied by $h$:
\begin{equation}
U_0=\frac h2(\sigma e_0+\sigma e_0)=\sigma e_0h
=\frac{(1-\nu)\sigma^2h}{E}.
\label{stored}
\end{equation}

\section*{What a wide front leaves behind}

Take first $a\ll W$. The detached film has a free edge parallel to the front, so it can contract along $x$ until $\sigma_{xx}=0$. Along $y$ it cannot contract. It is continuous with the bonded film ahead, whose length along $y$ is fixed by the substrate, and the free sides are too far away to matter over most of the width. There the elastic strain along the front keeps its old value, $e_{yy}=e_0$.

With $\sigma_{xx}=0$, the second relation in \eqref{hooke} gives the stress that remains, and the first gives the strain along $x$:
\begin{equation}
\sigma_{yy}=Ee_0=(1-\nu)\sigma,\qquad
e_{xx}=-\frac{\nu\sigma_{yy}}{E}=-\nu e_0.
\label{wake}
\end{equation}
The detached film is thus still in uniaxial tension along the front. The energy it keeps is
\begin{equation}
U_{\rm w}=\frac h2\sigma_{yy}e_{yy}
=\frac h2(1-\nu)\sigma\,\frac{(1-\nu)\sigma}{E}
=\frac{(1-\nu)^2\sigma^2h}{2E}
=\frac{1-\nu}{2}\,U_0 .
\end{equation}

Now let the front advance by $\delta a$. The non-uniform fields around it, including film bending and substrate deformation, move along unchanged, so their energy does not change. The net effect is that a length $\delta a$ of bonded film far ahead is replaced by the same length of detached film far behind. Therefore
\begin{align}
G&=U_0-U_{\rm w}
=\frac{(1-\nu)\sigma^2h}{E}\left[1-\frac{1-\nu}{2}\right]\nonumber\\
&=\frac{(1-\nu)\sigma^2h}{E}\,\frac{1+\nu}{2}
=\frac{(1-\nu^2)\sigma^2h}{2E}
=\frac{1+\nu}{2}\,U_0 .
\label{wide}
\end{align}

The same result follows from work. Cut out the newly detached piece, apply the original forces to its edges, and reduce the force along $x$ slowly to zero while keeping the length along $y$ fixed. The strain $e_{xx}$ goes from $e_0$ to $-\nu e_0$, a contraction of $(1+\nu)e_0$, while the force per unit width falls linearly from $\sigma h$ to zero. The work extracted per unit area is
\begin{equation}
\frac12\,\sigma h\,(1+\nu)e_0=\frac{1+\nu}{2}U_0 .
\end{equation}
The force along $y$ does no work, because nothing moves in that direction.

One might repair the manuscript by saying that one of two equivalent directions relaxes, so half the energy is released. That holds at $\nu=0$. For $\nu>0$, contraction along $x$ also lowers the stress along $y$, from $\sigma$ to $(1-\nu)\sigma$, although the strain along $y$ is unchanged. The released fraction then exceeds one half and reaches $3/4$ at $\nu=1/2$.

The statement that bending and substrate deformation merely travel with the front was tested on a finite-element cross-section in plane strain. The film, with $\nu=0.38$, lay on an elastic layer six film thicknesses deep with a fixed base, and the detached length was about 25 film thicknesses. The change of total energy as the crack advanced gave $G/U_0=0.6900$ for a layer three times as stiff as the film, and 0.6892 for one with 0.3 times its stiffness. Equation~\eqref{wide} gives 0.6900.

\section*{When the manuscript's answer becomes right}

A straight front is not sufficient for \eqref{wide}; the strain along it must also stay constrained. Consider a film strip of width $W\gg h$ with free sides, detached over a length $a$, with the front held straight across the strip. If $a\gg W$, the film far behind the front can contract along $y$ as well. It then keeps no energy, and the balance between far ahead and far behind gives $G\to U_0$, where $G$ is now the average over the width.

For intermediate lengths, let $K(a)$ be the total energy kept by the detached part. Detaching an area $W\,\delta a$ removes $U_0W\,\delta a$ of bonded-film energy and changes $K$, so
\begin{equation}
G=U_0-\frac1W\frac{dK}{da}.
\label{strip}
\end{equation}
When $a\ll W$, the constraint is lost only near the two free sides. The size of these regions is set by $a$, the one in-plane length available there, so their area scales as $a^2$. With a dimensionless constant $c$ that depends on $\nu$,
\begin{equation}
K=U_0\left[\frac{1-\nu}{2}aW-c\,a^2\right]
\quad\Longrightarrow\quad
\frac{G}{U_0}=\frac{1+\nu}{2}+2c\,\frac aW .
\label{linear}
\end{equation}

A plane-stress finite-element calculation of the strip, clamped at the front and free on its other three sides, does not prescribe $e_{yy}$ in the detached film. Its values at $a/W=0.01$ and 0.02, extrapolated linearly to zero, give $G/U_0=0.5000$, 0.6000 and 0.6900 for $\nu=0$, 0.20 and 0.38. These agree with $(1+\nu)/2$. For $\nu=0.38$ the approach to full release is
\begin{center}
\begin{tabular}{cc}
$a/W$ & $G/U_0$\\
0.01 & 0.703\\
0.10 & 0.822\\
0.30 & 0.988\\
1.00 & 0.999\\
3.00 & 1.000
\end{tabular}
\end{center}
The first row gives the slope $2c\approx(0.7032-0.6900)/0.01=1.32$ (a converged mesh gives 1.326). With this slope, \eqref{linear} predicts 0.822 at $a/W=0.10$, as computed. At $a/W=0.30$ the release is already nearly complete, so ``wide front'' is a demanding condition: the detached length must be a few per cent of the width or less.

\section*{The numbers for the platinum film}

Rough elastic values for platinum are $E=170$ GPa and $\nu=0.38$. The toughness is set to $\Gamma=0.28\ \mathrm{J/m^2}$, a value chosen to make the two energy counts disagree; it is not a measurement. Equation \eqref{stored} gives
\begin{equation}
U_0=\frac{0.62\,(10^9\ \mathrm{Pa})^2(10^{-7}\ \mathrm m)}
{1.70\times10^{11}\ \mathrm{Pa}}=0.365\ \mathrm{J/m^2}.
\end{equation}
For a wide front, $G=0.69\,U_0=0.252\ \mathrm{J/m^2}$. The remaining $0.113\ \mathrm{J/m^2}$ stays in the detached film, which still carries 620 MPa along the front. Since $G<\Gamma<U_0$, the manuscript predicts delamination where the correct balance predicts none. This verdict holds for the part of the front far from any free side of the film; near a corner the local $G$ is higher, as discussed below.

Setting $G=\Gamma$ in \eqref{wide} and solving for $h$ gives the critical thickness for a wide front:
\begin{equation}
h_{\rm c}=\frac{2E\Gamma}{(1-\nu^2)\sigma^2}=111\ \mathrm{nm}.
\end{equation}
Setting $U_0=\Gamma$ instead gives 77 nm, too small by the factor $(1+\nu)/2$. The error reverses if toughness is inferred from the thickness at which a wide front starts to move: equating $\Gamma$ to $U_0$ overestimates it by the factor $1/0.69=1.45$.

The verdict changes for a patterned line. Let the same film form a line 20 $\mu$m wide, with a crack spanning its width and growing along its length. The mean $G$ reaches $\Gamma$ when $G/U_0=0.28/0.3647=0.768$. By \eqref{linear} this occurs at
\begin{equation}
\frac aW\approx\frac{0.768-0.690}{1.32}=0.059,
\end{equation}
which the strip calculation confirms. The detached length is then about 1.2 $\mu$m, some twelve film thicknesses. If the front is forced to stay straight, a shorter end crack does not grow. A longer one continues to run at fixed stress and toughness: the mean $G$ rises to $0.999\,U_0$ near $a/W=0.4$, dips only to $0.997\,U_0$ near 0.6, and stays far above $\Gamma$. A real front is not held straight, and the local $G$ varies across the width. In the same clamped strip with $a\ll W$, the local $G$ exceeds $\Gamma=0.768\,U_0$ within about $2.2a$ of each free side and is 0.92 to $0.95\,U_0$ at distances $0.25a$ to $a$ from it. For $a=0.5\ \mu$m this model gives a zone about 1.1 $\mu$m wide at each side. It ignores the relaxation of the bonded line at its sides on an elastic substrate, which narrows the zone and lowers the stored energy of this line by about 3 to 5 per cent. A shorter crack may still start to move at the sides, so 1.2 $\mu$m is not a safe length, only a rough estimate for a front held straight.

\section*{How far the model fits a real film}

Platinum bonds weakly to silicon dioxide, and an adhesion layer between them can raise the toughness; the example concerns a film without one. A tension of 1000 MPa is high for such a film. At half that stress both $U_0$ and $G$ fall to a quarter, and neither count predicts delamination at the chosen toughness. The model also takes the film to be isotropic, as it would be with randomly oriented grains, but a platinum film can grow with (111) planes parallel to the surface.

To size this effect, let $s_{11},s_{12},s_{44}$ be the cubic compliances and $J=s_{11}-s_{12}-s_{44}/2$. For perpendicular unit vectors $m,k$ in the film plane, the compliance along $m$ is $s_{11}-2J\sum_{i<j}m_i^2m_j^2$, and the one coupling $m$ to $k$ is $s_{12}+J\sum_i m_i^2k_i^2$. In a (111) plane $\sum_i m_i=0$. Squaring this gives $\sum_{i<j}m_im_j=-1/2$, and squaring again gives $\sum_{i<j}m_i^2m_j^2=1/4$, so $\sum_i m_i^4=1/2$, and likewise for $k$. The plane normal has squared components $1/3$, so $m_i^2+k_i^2=2/3$. Squaring and summing over $i$ gives $4/3=1/2+1/2+2\sum_i m_i^2k_i^2$, so the last sum is $1/6$. Hence
\begin{equation}
\frac1{E_{111}}=s_{11}-\frac J2,\qquad
-\frac{\nu_{111}}{E_{111}}=s_{12}+\frac J6 ,
\end{equation}
whatever the direction in the plane, and the derivation of \eqref{wide} applies with these constants. Rough stiffnesses $c_{11},c_{12},c_{44}=350,250,77$ GPa give $E_{111}\approx188$ GPa and $\nu_{111}\approx0.44$. At the same stress the released fraction becomes 0.72, with $U_0=0.295$ and $G=0.213\ \mathrm{J/m^2}$. The chosen toughness still lies between them. These constants let each grain shear freely out of the plane; if neighbouring grains enforce equal strain, the values become 194 GPa and 0.43, with fraction 0.71, the same $U_0$, and $G=0.211\ \mathrm{J/m^2}$. Part of the drop from 0.365 comes from the input values rather than the texture: the same cubic stiffnesses give $E=177$ to 184 GPa and $U_0=0.33$ to $0.34\ \mathrm{J/m^2}$ for randomly oriented grains.

Temperature matters too. Platinum expands more than silicon, by roughly 6 ppm/K. Warming by 100 K lowers the film stress by $E/(1-\nu)$ times the mismatch strain, or 165 MPa, and multiplies both energies by $(0.835)^2\approx0.70$. Then $U_0=0.255$ and $G=0.176\ \mathrm{J/m^2}$, both below $\Gamma$ if the toughness is unchanged. The two counts therefore give opposite verdicts at the stated stress, but not at every temperature of use.

The finite wafer is a minor matter. The film force $N=\sigma h$ per unit length acts at the surface of a wafer of thickness $H$ and biaxial modulus $M_{\rm s}$. It produces a mean stress $N/H$ and a moment $NH/2$, which store $N^2/(M_{\rm s}H)$ and $3N^2/(M_{\rm s}H)$ per area if the wafer is free to bend. Relative to $U_0=\sigma^2h/M_{\rm f}$, with $M_{\rm f}=E/(1-\nu)$, the sum is $4hM_{\rm f}/(HM_{\rm s})$. For $H=0.7$ mm and a rough $M_{\rm s}=180$ GPa this is about $9\times10^{-4}$.

\section*{Required revision}

The manuscript should replace $G=U_0$ by \eqref{wide} for its long straight edge and state the condition $a\ll W$. It may keep $G\approx U_0$, as a width average, for strips detached over lengths comparable with their width or greater, provided $W\gg h$. This second condition is also demanding, because the bonded strip has already relaxed near its sides. For this film on bare silicon or on 0.5 $\mu$m of oxide, with rough elastic constants, the long-crack $G/U_0$ is about 0.95 to 0.97 at $W/h=200$, 0.84 to 0.89 at 50, and 0.55 to 0.65 at 10. For films in compression, \eqref{wide} is unchanged in form because it contains $\sigma^2$, but the detached film may buckle or its faces may rub, and the balance must then include those effects. Buckling is not excluded under tension either: in the clamped strip model, parts of the free end, away from its centre, are in compression by about 40 MPa already at $a/W=0.1$ to 0.3. The centre of the end goes into compression near $a/W=0.45$, reaching about 60, 95 and 45 MPa at $a/W=0.5$, 0.6 to 0.7, and 1. For $a/W\ge1.5$ the end is almost free of stress, but about 12 MPa of compression remains on the centre line some $0.85W$ behind the front. A film this thin may buckle there, whereas the strip values assume that it stays flat.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Young's modulus of film (rough Pt): 170 GPa
Poisson ratio of film (rough Pt): 0.38
film stress: 1000 MPa
film thickness: 100 nm
chosen interface toughness: 0.28 J/m2
elastic strain in bonded film: 0.3647 %
contraction normal to front: 0.5033 %
stress left along front: 620 MPa
stored energy U0: 0.3647 J/m2
energy kept behind wide front: 0.1131 J/m2
energy release rate G, wide front: 0.2516 J/m2
released fraction (1+nu)/2: 0.6900
critical thickness from G: 111.3 nm
critical thickness wrongly from U0: 76.8 nm
strip, a/W -> 0, nu=0.00: G/U0 = 0.5000
strip, a/W -> 0, nu=0.20: G/U0 = 0.6000
strip, a/W -> 0, nu=0.38: G/U0 = 0.6900
strip, nu=0.38, a/W=0.01: G/U0 = 0.7032
strip, nu=0.38, a/W=0.10: G/U0 = 0.8224
strip, nu=0.38, a/W=0.30: G/U0 = 0.9882
strip, nu=0.38, a/W=1.00: G/U0 = 0.9994
strip, nu=0.38, a/W=3.00: G/U0 = 1.0000
change of G/U0 at a/W=0.30, half mesh: 5.6e-05
section, substrate/film modulus 3.0: G/U0 = 0.6900
section, substrate/film modulus 0.3: G/U0 = 0.6892
toughness over stored energy: 0.7677
a/W where mean G reaches toughness: 0.059
line width: 20 um
detached length at that point: 1.17 um
rough cubic Pt c11, c12, c44: 350, 250, 77 GPa
(111) texture, in-plane modulus: 188.5 GPa
(111) texture, in-plane Poisson ratio: 0.444
(111) texture, released fraction: 0.722
(111) texture, stored energy: 0.2949 J/m2
(111) texture, G for wide front: 0.2129 J/m2
wafer thickness: 0.7 mm
wafer biaxial modulus (rough): 180 GPa
wafer energy / film energy: 8.7e-04
expansion mismatch (rough): 6 ppm/K
stress drop on warming by 100 K: 165 MPa
energy factor after warming: 0.698
stored energy after warming: 0.2546 J/m2
G for wide front after warming: 0.1757 J/m2
\end{verbatim}
